# Why GW for CdS with Cd 4d Also Needs 4s and 4p: test program

```python
# Result under test: leaving Cd 4s,4p out of a GW self-energy that keeps 4d
# puts the 4d level several eV too high, and this changes the gap of CdS.
# Level of a retained set R: E = eps + <Sigma_x^R + Sigma_c^R(eps)> - <Vxc[n_R]>.
# "outer" = 4d (and 5s if filled); "shell" = 4s,4p + outer; "inner" = n <= 3.
# "Misplacement" = E(outer only) - E(shell). Internal units: hartree and bohr.
import numpy as np
from scipy import constants as sc
from scipy.integrate import cumulative_trapezoid, trapezoid
from pyscf import gto, scf, dft, ao2mo

HA = sc.value('Hartree energy in eV')
A0 = sc.value('Bohr radius') * 1e9          # nm


def even(l, n, smallest, ratio):
    return [[l, [smallest * ratio**k, 1.0]] for k in range(n)]


basis = (even(0, 17, 0.03, 2.6) + even(1, 13, 0.05, 2.6)
         + even(2, 9, 0.10, 2.7) + even(3, 3, 0.50, 2.7))
mol = gto.M(atom='Cd 0 0 0', basis={'Cd': basis}, charge=2, verbose=0)
nao = mol.nao_nr()
eri = mol.intor('int2e', aosym='s8')
ni = dft.numint.NumInt()


def solve(filling, dm0=None):
    """Spherical LDA atom; filling lists occupations from the lowest level."""
    mf = dft.RKS(mol)
    mf.xc = 'lda,pw'
    mf.grids.atom_grid = (120, 110)
    mf.grids.prune = None
    mf = mf.sfx2c1e()
    mf._eri = eri
    occ = np.zeros(nao)
    occ[:len(filling)] = filling
    mf.get_occ = lambda *args, **kwargs: occ
    mf.conv_tol = 1e-7
    mf.max_cycle = 80
    mf.kernel(dm0)
    assert mf.converged
    return mf


ion = solve([2.0] * 23)
dm_ion = ion.make_rdm1()
hole = solve([2.0] * 18 + [1.8] * 5, dm_ion)
atom = solve([2.0] * 24, dm_ion)
removal = hole.e_tot - ion.e_tot

J4D, J5S = 20, 23                            # one 4d orbital, the 5s orbital


def static_parts(mf, nocc, xc='lda,pw'):
    """Exchange and Vxc expectation values of 4d and 5s for each partition."""
    C = mf.mo_coeff

    def dens(a, b):
        return 2 * C[:, a:b] @ C[:, a:b].T
    groups = {'inner': dens(0, 14), 'sp': dens(14, 18), 'outer': dens(18, nocc)}
    ops = {}
    for name, dm in groups.items():
        ops['x_' + name] = -0.5 * scf.hf.dot_eri_dm(eri, dm, hermi=1)[1]
    for name, dm in (('v_all', dens(0, nocc)), ('v_shell', dens(14, nocc)),
                     ('v_outer', groups['outer'])):
        ops[name] = ni.nr_rks(mol, mf.grids, xc, dm)[2]
    return {k: np.array([C[:, j] @ M @ C[:, j] for j in (J4D, J5S)])
            for k, M in ops.items()}


def static_shift(p):
    return -p['x_sp'] + p['v_shell'] - p['v_outer']


P = static_parts(ion, 23)
P_atom = static_parts(atom, 24)
P_pbe = static_parts(ion, 23, 'pbe,pbe')
inner_error = -P['x_inner'] - P['v_shell'] + P['v_all']

# ---- radial functions and Slater integrals by quadrature
r = np.exp(np.linspace(np.log(1e-5), np.log(40.0), 6000))
loc = mol.ao_loc_nr()
C, eps = ion.mo_coeff, ion.mo_energy


def radial(j, l):
    shells = [i for i in range(mol.nbas) if mol.bas_angular(i) == l]
    block = np.array([C[loc[i]:loc[i + 1], j] for i in shells])
    U, s, _ = np.linalg.svd(block, full_matrices=False)
    R = np.zeros_like(r)
    for c, i in zip(U[:, 0] * s[0], shells):
        a = mol.bas_exp(i)[0]
        R += c * gto.gto_norm(l, a) * r**l * np.exp(-a * r * r)
    assert abs(trapezoid(R * R * r * r, r) - 1) < 1e-3   # pure l, normalized
    return R


R = {'3d': radial(11, 2), '4s': radial(14, 0), '4p': radial(16, 1),
     '4d': radial(J4D, 2), '5s': radial(J5S, 0)}
mean_r = {k: trapezoid(f * f * r**3, r) for k, f in R.items()}


def slater_G(k, a, b):
    f = R[a] * R[b] * r * r
    inside = cumulative_trapezoid(f * r**k, r, initial=0)
    return 2 * trapezoid(f * inside / r**(k + 1), r)


G2s, G1p, G3p = slater_G(2, '4s', '4d'), slater_G(1, '4p', '4d'), slater_G(3, '4p', '4d')
x_slater = -(G2s / 5 + 2 * G1p / 5 + 9 * G3p / 35)
assert abs(x_slater / P['x_sp'][0] - 1) < 2e-3           # four-index integrals
assert mean_r['4s'] > 0.6 * mean_r['4d'] and mean_r['4p'] > 0.6 * mean_r['4d']
assert mean_r['3d'] < 0.6 * mean_r['4s']
assert abs(P['x_sp'][0]) > abs(P['x_inner'][0])
assert static_shift(P)[0] * HA > 2
assert abs(inner_error[0]) < static_shift(P)[0]
assert abs(static_shift(P_atom)[0] / static_shift(P)[0] - 1) < 0.3

# ---- GW correlation from RPA poles
first, nocc = 14, 23
Co, Cv, Cm = C[:, first:nocc], C[:, nocc:], C[:, first:]
no, nv = Co.shape[1], Cv.shape[1]
K4 = ao2mo.general(eri, (Co, Cv, Co, Cv), compact=False).reshape(no, nv, no, nv)
g4 = ao2mo.general(eri, (C[:, [J4D, J5S]], Cm, Co, Cv),
                   compact=False).reshape(2, no + nv, no, nv)


class Correlation:
    def __init__(self, o, v):
        self.nocc = len(o)
        eo, ev = eps[first + o], eps[nocc + v]
        self.em = np.concatenate([eo, ev])
        self.D = (ev[None, :] - eo[:, None]).ravel()
        n = self.D.size
        self.K = K4[np.ix_(o, v, o, v)].reshape(n, n)
        m = np.concatenate([o, no + v])
        self.g = g4[np.ix_([0, 1], m, o, v)].reshape(2, len(m), n)
        root = np.sqrt(self.D)
        H = np.diag(self.D**2) + 4 * root[:, None] * self.K * root[None, :]
        om2, Z = np.linalg.eigh(H)
        assert om2[0] > 0
        self.om = np.sqrt(om2)
        self.w2 = 2 * (self.g @ (root[:, None] * Z))**2 / self.om

    def terms(self, target, energy):
        """Contribution of each intermediate state m to Sigma_c(energy)."""
        sign = np.where(np.arange(len(self.em)) < self.nocc, 1.0, -1.0)
        den = energy - self.em[:, None] + sign[:, None] * self.om[None, :]
        return (self.w2[target] / den).sum(axis=1)

    def levels(self):
        return np.array([self.terms(t, eps[j]).sum()
                         for t, j in enumerate((J4D, J5S))])


o_shell, o_outer, v_all = np.arange(9), np.arange(4, 9), np.arange(nv)
gw_shell, gw_outer = Correlation(o_shell, v_all), Correlation(o_outer, v_all)

# same Sigma_c at midgap from the screened interaction on the imaginary axis
mu = 0.5 * (eps[22] + eps[23])
pole_terms = gw_outer.terms(0, mu)
x, wt = np.polynomial.legendre.leggauss(64)
quad_terms = np.zeros_like(pole_terms)
g0 = gw_outer.g[0]
for xi, wi in zip(x, wt):
    freq, jac = (1 + xi) / (1 - xi), 2 / (1 - xi)**2
    inverse_chi = np.diag((freq**2 + gw_outer.D**2) / (4 * gw_outer.D))
    Wc = -np.einsum('mi,im->m', g0, np.linalg.solve(inverse_chi + gw_outer.K, g0.T))
    a = mu - gw_outer.em
    quad_terms -= wi * jac * Wc * a / (a * a + freq**2) / np.pi
for part in (slice(0, 5), slice(5, None)):
    assert abs(pole_terms[part].sum() - quad_terms[part].sum()) < 1e-4
quad_gap = abs(pole_terms.sum() - quad_terms.sum())

c_shell, c_outer = gw_shell.levels(), gw_outer.levels()
e_ref = eps[[J4D, J5S]]
E_shell = e_ref + P['x_sp'] + P['x_outer'] + c_shell - P['v_shell']
E_outer = e_ref + P['x_outer'] + c_outer - P['v_outer']
E_allx = (e_ref + P['x_inner'] + P['x_sp'] + P['x_outer'] + c_shell - P['v_all'])
shift = E_outer - E_shell
c_from_sp = gw_shell.terms(0, eps[J4D])[:4].sum()
cancelled = c_from_sp / abs(P['x_sp'][0])
assert 0 < cancelled < 0.5
assert shift[0] * HA > 2
assert abs(-E_shell[0] - removal) < abs(-E_outer[0] - removal)

# basis sensitivity: drop the f-type virtual orbitals
f_rows = np.concatenate([np.arange(loc[i], loc[i + 1]) for i in range(mol.nbas)
                         if mol.bas_angular(i) == 3])
no_f = np.where(np.abs(Cv[f_rows]).max(axis=0) < 1e-3)[0]
assert nv - len(no_f) == len(f_rows)
shift_no_f = (static_shift(P) + Correlation(o_outer, no_f).levels()
              - Correlation(o_shell, no_f).levels())

# spin-orbit splitting of 4d from the field of the enclosed charge
ao = mol.eval_gto('GTOval_sph', np.column_stack([0 * r, 0 * r, r]))
rho = np.einsum('gi,ij,gj->g', ao, dm_ion, ao)
enclosed = cumulative_trapezoid(4 * np.pi * r * r * rho, r, initial=0)
assert abs(enclosed[-1] - 46) < 0.02
zeta = 0.5 * sc.fine_structure**2 * trapezoid(R['4d']**2 * (48 - enclosed) / r, r)
so_split = 2.5 * zeta

# ---- zincblende CdS at Gamma: S 3p with Cd 4d, energies in eV
Vs, Vp, sep_lda, sep_qp, s_weight = -1.2, 0.5, 6.0, 7.5, 0.5
bonds = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]]) / np.sqrt(3)
d_tensors = []
for i, j in ((1, 2), (2, 0), (0, 1)):
    Q = np.zeros((3, 3))
    Q[i, j] = Q[j, i] = 1 / np.sqrt(2)
    d_tensors.append(Q)
d_tensors += [np.diag([1, -1, 0]) / np.sqrt(2), np.diag([-1, -1, 2]) / np.sqrt(6)]


def top_of_valence(sep, scale=1.0):
    """Top eigenvalue and its d weight from the explicit 8x8 Bloch matrix."""
    H = np.zeros((8, 8))
    for n, Q in enumerate(d_tensors):
        for u in bonds:
            q = u @ Q @ u
            H[:3, 3 + n] += scale * (np.sqrt(1.5) * Vs * u * q
                                     + np.sqrt(2) * Vp * (Q @ u - u * q))
    H[3:, :3] = H[:3, 3:].T
    H[3:, 3:] = -sep * np.eye(5)
    assert np.abs(H[:3, 6:]).max() < 1e-12               # e states uncoupled
    val, vec = np.linalg.eigh(H)
    return val[-1], (vec[3:, -1]**2).sum(), val[0]


for Q in d_tensors:                                      # s on S: no d mixing
    assert abs(sum(u @ Q @ u for u in bonds)) < 1e-12
V = 4 * Vs / 3 - 8 * Vp / (3 * np.sqrt(3))
top_lda, w_lda, low_lda = top_of_valence(sep_lda)
top_qp, w_qp, low_qp = top_of_valence(sep_qp)
assert abs(top_lda - (-sep_lda / 2 + np.hypot(sep_lda / 2, V))) < 1e-10
assert abs(w_lda - 0.5 * (1 - sep_lda / np.hypot(sep_lda, 2 * V))) < 1e-10
d_eV, s_eV = shift * HA
conduction = s_weight * s_eV
gap_fixed = conduction - w_lda * d_eV


def gap_remixed(scale):
    rise = top_of_valence(sep_qp - d_eV, scale)[0] - top_of_valence(sep_qp, scale)[0]
    return conduction - rise


gap_mix = gap_remixed(1.0)
assert gap_mix < 0


def show(label, value, unit='eV', digits=2):
    print(f'{label}: {value:.{digits}f} {unit}')


print('Cd2+ ion, scalar-relativistic LDA orbitals')
for k in R:
    show(f'mean radius {k}', mean_r[k] * A0, 'nm', 4)
for k, j in (('4s', 14), ('4p', 16), ('4d', J4D), ('5s', J5S)):
    show(f'LDA level {k}', eps[j] * HA)
show('Slater G2(4s,4d)', G2s * HA)
show('Slater G1(4p,4d)', G1p * HA)
show('Slater G3(4p,4d)', G3p * HA)
show('4d exchange with 4s4p, Slater formula', x_slater * HA, digits=3)
show('4d exchange with 4s4p, four-index', P['x_sp'][0] * HA, digits=3)
show('4d exchange with 4d shell', P['x_outer'][0] * HA)
show('4d exchange with n<=3', P['x_inner'][0] * HA)
show('4d Vxc of shell density', P['v_shell'][0] * HA)
show('4d Vxc of 4d density only', P['v_outer'][0] * HA)
show('4d Vxc change due to 4s4p', (P['v_shell'] - P['v_outer'])[0] * HA)
show('4d static misplacement', static_shift(P)[0] * HA)
show('4d static misplacement, neutral Cd', static_shift(P_atom)[0] * HA)
show('4d correlation, shell', c_shell[0] * HA)
show('4d correlation, 4d only', c_outer[0] * HA)
show('4d correlation via 4s4p intermediate states', c_from_sp * HA)
show('share of 4s4p exchange cancelled by it', 100 * cancelled, '%', 1)
show('midgap Sigma_c, poles minus quadrature', quad_gap * HA * 1e3, 'meV', 4)
show('4d GW level, whole shell', E_shell[0] * HA)
show('4d GW level, 4d only', E_outer[0] * HA)
show('4d GW level, exchange with all electrons', E_allx[0] * HA)
show('4d removal energy from LDA total energies', removal * HA)
show('4d GW misplacement', d_eV)
show('5s static misplacement', static_shift(P)[1] * HA)
show('5s GW misplacement', s_eV)
print('Neglected effects')
show('4d error from freezing n<=3', inner_error[0] * HA)
show('4d static misplacement with PBE unscreening', static_shift(P_pbe)[0] * HA)
show('4d GW misplacement without f functions', shift_no_f[0] * HA)
show('4d spin-orbit splitting', so_split * HA)
print('CdS at Gamma, rough model parameters')
print(f'V_sigma, V_pi, V: {Vs:.2f}, {Vp:.2f}, {V:.3f} eV')
print(f'bare p-d separation, LDA and quasiparticle: {sep_lda:.1f}, {sep_qp:.1f} eV')
print(f'top to lowest d state, same order: {top_lda-low_lda:.2f}, {top_qp-low_qp:.2f} eV')
print(f'd weight of valence top, same order: {100*w_lda:.1f}, {100*w_qp:.1f} %')
show('Cd 5s weight at conduction edge', s_weight, '(fraction)')
show('conduction edge shift', conduction)
show('valence top shift, fixed orbitals', w_lda * d_eV)
show('gap error, fixed orbitals', gap_fixed)
show('valence top shift, remixed orbitals', conduction - gap_mix)
show('gap error, remixed orbitals', gap_mix)
print(f'same with V -20 % and +20 %: {gap_remixed(0.8):.2f}, {gap_remixed(1.2):.2f} eV')
print('checks complete')
```

Output:

```
Cd2+ ion, scalar-relativistic LDA orbitals
mean radius 3d: 0.0177 nm
mean radius 4s: 0.0466 nm
mean radius 4p: 0.0508 nm
mean radius 4d: 0.0664 nm
mean radius 5s: 0.1291 nm
LDA level 4s: -124.67 eV
LDA level 4p: -86.02 eV
LDA level 4d: -30.70 eV
LDA level 5s: -21.64 eV
Slater G2(4s,4d): 10.07 eV
Slater G1(4p,4d): 13.66 eV
Slater G3(4p,4d): 8.34 eV
4d exchange with 4s4p, Slater formula: -9.622 eV
4d exchange with 4s4p, four-index: -9.622 eV
4d exchange with 4d shell: -24.32 eV
4d exchange with n<=3: -5.10 eV
4d Vxc of shell density: -26.70 eV
4d Vxc of 4d density only: -21.83 eV
4d Vxc change due to 4s4p: -4.87 eV
4d static misplacement: 4.75 eV
4d static misplacement, neutral Cd: 4.63 eV
4d correlation, shell: 1.12 eV
4d correlation, 4d only: 0.28 eV
4d correlation via 4s4p intermediate states: 1.00 eV
share of 4s4p exchange cancelled by it: 10.4 %
midgap Sigma_c, poles minus quadrature: 0.0000 meV
4d GW level, whole shell: -36.83 eV
4d GW level, 4d only: -32.91 eV
4d GW level, exchange with all electrons: -37.50 eV
4d removal energy from LDA total energies: 38.25 eV
4d GW misplacement: 3.91 eV
5s static misplacement: 0.48 eV
5s GW misplacement: 0.44 eV
Neglected effects
4d error from freezing n<=3: 0.67 eV
4d static misplacement with PBE unscreening: 5.00 eV
4d GW misplacement without f functions: 4.66 eV
4d spin-orbit splitting: 0.72 eV
CdS at Gamma, rough model parameters
V_sigma, V_pi, V: -1.20, 0.50, -2.370 eV
bare p-d separation, LDA and quasiparticle: 6.0, 7.5 eV
top to lowest d state, same order: 7.65, 8.87 eV
d weight of valence top, same order: 10.8, 7.7 %
Cd 5s weight at conduction edge: 0.50 (fraction)
conduction edge shift: 0.22 eV
valence top shift, fixed orbitals: 0.42 eV
gap error, fixed orbitals: -0.20 eV
valence top shift, remixed orbitals: 0.49 eV
gap error, remixed orbitals: -0.27 eV
same with V -20 % and +20 %: -0.14, -0.39 eV
checks complete
```
